# Quadratic Stark reduction of a donor contact coupling, with strain terms: verification in Python

```python
"""Quadratic Stark reduction of a donor contact coupling, and strain terms.

Result under test: A(F)/A(0) = 1 + eta2 F^2, with eta2 = -31/2 in effective
atomic units for a hydrogenic envelope, and a smaller magnitude when a central
cell deepens the ground state. Uniform dilation s gives A/A0 = 1 + K s;
traceless normal strain is quadratic; a dilation gradient acts as an extra field.
Symbols: a* effective Bohr radius, Ha* effective hartree, F* = Ha*/(e a*),
U, rc depth and range of the central cell -U exp(-r/rc) in the s channel.
The envelope is expanded in orthonormal Laguerre functions for each l.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh, solve
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, gammaln

BOHR_NM = physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = physical_constants["Hartree energy in eV"][0]

nodes, weights = np.polynomial.legendre.leggauss(600)
t_max = np.sqrt(80.0)
t = 0.5 * t_max * (nodes + 1.0)
r = t**2
w = 0.5 * t_max * weights * 2.0 * t


class Basis:
    """Radial matrices for l = 0..3; u(r) = r times the radial function."""

    def __init__(self, size=60, lam=3.0):
        self.size = size
        k = np.arange(size)[:, None]
        x = 2.0 * lam * r[None, :]
        self.u, self.kin = [], []
        for l in range(4):
            al = 2 * l + 2
            norm = np.exp(0.5 * ((2 * l + 3) * np.log(2 * lam)
                                 + gammaln(k + 1) - gammaln(k + al + 1)))
            lag = eval_genlaguerre(k, float(al), x)
            low = eval_genlaguerre(np.maximum(k - 1, 0), float(al + 1), x)
            low = np.where(k > 0, low, 0.0)
            env = norm * np.exp(-lam * r)
            u = env * r**(l + 1) * lag
            du = env * (((l + 1) * r**l - lam * r**(l + 1)) * lag
                        - 2 * lam * r**(l + 1) * low)
            kin = 0.5 * (du * w) @ du.T
            kin += 0.5 * l * (l + 1) * (u * (w / r**2)) @ u.T
            self.u.append(u)
            self.kin.append(kin)
            if l == 0:
                kk = k[:, 0]
                self.contact = norm[:, 0] * (kk + 1) * (kk + 2) / 2.0
        self.coul = [(u * (w / r)) @ u.T for u in self.u]
        self.dip = []
        for l in range(3):
            ang = (l + 1) / np.sqrt((2 * l + 1) * (2 * l + 3))
            self.dip.append(ang * (self.u[l] * (w * r)) @ self.u[l + 1].T)

    def core(self, rc):
        return (self.u[0] * (w * np.exp(-r / rc))) @ self.u[0].T

    def ham(self, l, mass=1.0, eps=1.0):
        return self.kin[l] / mass - self.coul[l] / eps


def s_response(basis, energies, vectors, source):
    """Relative contact-density change from excited s states."""
    c0 = vectors[:, 0]
    amp = (vectors[:, 1:].T @ source) / (energies[1:] - energies[0])
    first = -vectors[:, 1:] @ amp
    return 2.0 * (basis.contact @ first) / (basis.contact @ c0)


def stark(basis, core_term, mass=1.0):
    """Perturbative norm loss, s admixture, polarizability."""
    en, vec = eigh(basis.ham(0, mass) + core_term)
    c0 = vec[:, 0]
    hp = basis.ham(1, mass) - en[0] * np.eye(basis.size)
    c1 = -solve(hp, basis.dip[0].T @ c0)
    source = basis.dip[0] @ c1
    return -c1 @ c1, s_response(basis, en, vec, source), -2 * c0 @ source


def density_in_field(basis, core_term, field):
    """Contact density from full diagonalization with s, p, d, f channels."""
    n = basis.size
    full = np.zeros((4 * n, 4 * n))
    for l in range(4):
        full[l*n:(l+1)*n, l*n:(l+1)*n] = basis.ham(l)
    full[:n, :n] += core_term
    for l in range(3):
        block = field * basis.dip[l]
        full[l*n:(l+1)*n, (l+1)*n:(l+2)*n] = block
        full[(l+1)*n:(l+2)*n, l*n:(l+1)*n] = block.T
    c0 = eigh(basis.ham(0) + core_term)[1][:, 0]
    vec = eigh(full)[1]
    state = vec[:, np.argmax(np.abs(c0 @ vec[:n]))]
    return (basis.contact @ state[:n])**2


def eta_finite_field(basis, core_term, field=0.003):
    rho0 = density_in_field(basis, core_term, 0.0)
    d1, d2 = [(density_in_field(basis, core_term, f) / rho0 - 1) / f**2
              for f in (field, 2 * field)]
    return (4 * d1 - d2) / 3


def tune_depth(basis, rc, binding):
    shape = basis.core(rc)
    h0 = basis.ham(0)

    def miss(depth):
        return eigh(h0 - depth * shape, eigvals_only=True)[0] + binding

    return brentq(miss, 0.0, 1.0 / rc**2, xtol=1e-12, rtol=1e-13)


def strain_sensitivities(basis, depth, rc):
    """d ln(contact density) / d ln(mass, permittivity, core depth)."""
    shape = basis.core(rc)
    en, vec = eigh(basis.ham(0) - depth * shape)
    c0 = vec[:, 0]
    operators = (-basis.kin[0], basis.coul[0], -depth * shape)
    return np.array([s_response(basis, en, vec, op @ c0) for op in operators])


def sensitivities_by_difference(basis, depth, rc, step=1e-4):
    shape = basis.core(rc)

    def log_density(p):
        h = basis.ham(0, 1 + p[0], 1 + p[1]) - depth * (1 + p[2]) * shape
        return np.log((basis.contact @ eigh(h)[1][:, 0])**2)

    return np.array([(log_density(step * e) - log_density(-step * e))
                     / (2 * step) for e in np.eye(3)])


basis = Basis()
for u in basis.u:
    assert np.allclose((u * w) @ u.T, np.eye(basis.size), atol=1e-8)
no_core = np.zeros((basis.size, basis.size))

# Hydrogenic closed forms against the basis, and eta2 also against finite fields
norm_h, adm_h, pol_h = stark(basis, no_core)
eta_h = norm_h + adm_h
assert abs(norm_h + 43 / 8) < 1e-5
assert abs(adm_h + 81 / 8) < 1e-5
assert abs(pol_h - 9 / 2) < 1e-5
eta_h_field = eta_finite_field(basis, no_core)
assert abs(eta_h_field / (-31 / 2) - 1) < 1e-3

# Material parameters (rounded) and effective units
mass, eps_r, binding_ev = 0.3, 12.0, 0.045
a_star = BOHR_NM * eps_r / mass
ha_star = HARTREE_EV * mass / eps_r**2
f_star = ha_star / (a_star * 1e-3)
binding = binding_ev / ha_star

# Fourth-power law: a heavier mass reproduces the binding energy
mass_ratio = binding / 0.5
norm_m, adm_m, _ = stark(basis, no_core, mass_ratio)
eta_scaled = -31 / 2 * (0.5 / binding)**4
assert abs((norm_m + adm_m) / eta_scaled - 1) < 1e-5

# Central-cell donor at two ranges
ranges_nm = (0.2, 0.1)
donors = []
for rc_nm in ranges_nm:
    rc = rc_nm / a_star
    depth = tune_depth(basis, rc, binding)
    core_term = -depth * basis.core(rc)
    loss, adm, pol = stark(basis, core_term)
    eta = loss + adm
    eta_ff = eta_finite_field(basis, core_term)
    assert abs(eta_ff / eta - 1) < 1e-3
    assert eta < 0 and abs(eta) < abs(eta_h)
    assert 1e-3 < -eta / f_star**2 < 1e-2
    donors.append((rc, depth, core_term, loss, adm, pol, eta, eta_ff))
rc, depth, core_term, loss, adm, pol, eta, eta_ff = donors[0]
eta_si = eta / f_star**2

# Independence of the basis
other = Basis(50, 3.5)
depth_o = tune_depth(other, rc, binding)
loss_o, adm_o, _ = stark(other, -depth_o * other.core(rc))
assert abs((loss_o + adm_o) / eta - 1) < 1e-3

# Uniform dilation: linear response against re-diagonalization
sens_h = strain_sensitivities(basis, 0.0, rc)
assert np.allclose(sens_h[:2], [3.0, -3.0], atol=1e-4)
sens = strain_sensitivities(basis, depth, rc)
assert np.allclose(sens, sensitivities_by_difference(basis, depth, rc),
                   rtol=1e-4, atol=1e-4)
log_slopes = np.array([1.0, -1.0, 1.0])
bloch_slope = 0.0
k_dilation = sens @ log_slopes + bloch_slope
dilation = 1e-5

# Traceless normal strain: six valleys, A1-E gap = 6 * adjacent coupling
gap_ev, xi_ev = 0.012, 9.0
adjacent, opposite = gap_ev / 6, 1.3 * gap_ev / 6
valley_h = -adjacent * (np.ones((6, 6)) - np.eye(6))
for i in range(3):
    valley_h[2*i, 2*i+1] = valley_h[2*i+1, 2*i] = -opposite
pattern = np.array([-0.5, -0.5, 1.0])


def valley_contact(strain):
    shifts = np.repeat(xi_ev * strain * pattern, 2)
    ground = eigh(valley_h + np.diag(shifts))[1][:, 0]
    return ground.sum()**2 / 6


e_axial = 1e-5
plus, minus = valley_contact(e_axial) - 1, valley_contact(-e_axial) - 1
repop = -(xi_ev / gap_ev)**2 / 3 * np.sum((e_axial * pattern)**2)
assert abs(0.5 * (plus + minus) / repop - 1) < 1e-3
assert abs(0.5 * (plus - minus)) < 0.02 * abs(repop)

# Dilation gradient: an offset field gives a term linear in the applied field
offset, small = 0.002, 0.001
rho0 = density_in_field(basis, core_term, 0.0)
slope = (density_in_field(basis, core_term, offset + small)
         - density_in_field(basis, core_term, offset - small))
slope /= 2 * small * rho0
assert abs(slope / (2 * eta * offset) - 1) < 5e-3
a_d_ev, gradient = 2.0, 0.01
f_strain = a_d_ev * gradient
linear_coeff = 2 * eta_si * f_strain
f_applied = 0.1

print(f"mass ratio m: {mass:.2f}; relative permittivity: {eps_r:.1f}")
print(f"binding energy: {binding_ev*1e3:.1f} meV = {binding:.4f} Ha*")
print(f"effective Bohr radius a*: {a_star:.4f} nm")
print(f"effective hartree Ha*: {ha_star*1e3:.3f} meV")
print(f"effective field unit F*: {f_star:.3f} V/um")
print(f"hydrogenic norm loss: {norm_h:.5f} F*^-2")
print(f"hydrogenic s admixture: {adm_h:.5f} F*^-2")
print(f"hydrogenic eta2, perturbation: {eta_h:.5f} F*^-2")
print(f"hydrogenic eta2, finite field: {eta_h_field:.5f} F*^-2")
print(f"hydrogenic polarizability: {pol_h:.5f} a*^3 units")
print(f"bare hydrogenic eta2: {eta_h/f_star**2:.3e} um^2/V^2")
print(f"mass factor matching the binding: {mass_ratio:.4f}")
print(f"binding-scaled hydrogenic eta2: {eta_scaled/f_star**2:.3e} um^2/V^2")
for rc_nm, d in zip(ranges_nm, donors):
    print(f"central cell, range {rc_nm:.1f} nm = {d[0]:.4f} a*:")
    print(f"  depth U: {d[1]:.3f} Ha* = {d[1]*ha_star:.3f} eV")
    print(f"  norm loss: {d[3]:.4f}; s admixture: {d[4]:.4f} F*^-2")
    print(f"  polarizability: {d[5]:.4f} a*^3 units")
    print(f"  eta2: {d[6]:.4f}; finite field: {d[7]:.4f} F*^-2")
    print(f"  eta2: {d[6]/f_star**2:.3e} um^2/V^2")
    print(f"  ratio to -3e-3 um^2/V^2: {d[6]/f_star**2/(-3e-3):.3f}")
print("strain results use the 0.2 nm central cell")
print(f"hydrogenic k_m, k_eps: {sens_h[0]:.4f}, {sens_h[1]:.4f}")
print(f"donor k_m, k_eps, k_U: {sens[0]:.3f}, {sens[1]:.3f}, {sens[2]:.3f}")
print("chosen dln(m, eps, U)/ds:", *[f"{v:.1f}" for v in log_slopes])
print(f"chosen Bloch-factor slope b: {bloch_slope:.1f}")
print(f"dilation coefficient K: {k_dilation:.3f}")
print(f"dA/A at dilation {dilation:.0e}: {k_dilation*dilation:.3e}")
print(f"valley constant Xi: {xi_ev:.1f} eV; A1-E gap: {gap_ev*1e3:.1f} meV")
print(f"traceless axial strain: {e_axial:.0e} (others minus half)")
print(f"repopulation dA/A, formula: {repop:.4e}")
print(f"repopulation dA/A, matrix, +strain: {plus:.4e}")
print(f"repopulation dA/A, matrix, -strain: {minus:.4e}")
print(f"band-edge constant a_d: {a_d_ev:.1f} eV")
print(f"dilation gradient: {gradient:.3f} per um")
print(f"equivalent strain field F_s: {f_strain:.4f} V/um")
print(f"field-linear coefficient 2 eta2 F_s: {linear_coeff:.3e} um/V")
print(f"applied field: {f_applied:.2f} V/um")
print(f"linear part of dA/A: {linear_coeff*f_applied:.3e}")
print(f"quadratic part of dA/A: {eta_si*f_applied**2:.3e}")
print(f"field where both are equal: {2*f_strain:.4f} V/um")
print("OK")
```

Output:

```
mass ratio m: 0.30; relative permittivity: 12.0
binding energy: 45.0 meV = 0.7938 Ha*
effective Bohr radius a*: 2.1167 nm
effective hartree Ha*: 56.690 meV
effective field unit F*: 26.782 V/um
hydrogenic norm loss: -5.37500 F*^-2
hydrogenic s admixture: -10.12500 F*^-2
hydrogenic eta2, perturbation: -15.50000 F*^-2
hydrogenic eta2, finite field: -15.49997 F*^-2
hydrogenic polarizability: 4.50000 a*^3 units
bare hydrogenic eta2: -2.161e-02 um^2/V^2
mass factor matching the binding: 1.5876
binding-scaled hydrogenic eta2: -3.402e-03 um^2/V^2
central cell, range 0.2 nm = 0.0945 a*:
  depth U: 35.242 Ha* = 1.998 eV
  norm loss: -0.6191; s admixture: -1.3480 F*^-2
  polarizability: 1.0085 a*^3 units
  eta2: -1.9671; finite field: -1.9671 F*^-2
  eta2: -2.742e-03 um^2/V^2
  ratio to -3e-3 um^2/V^2: 0.914
central cell, range 0.1 nm = 0.0472 a*:
  depth U: 163.328 Ha* = 9.259 eV
  norm loss: -0.6066; s admixture: -1.3447 F*^-2
  polarizability: 0.9881 a*^3 units
  eta2: -1.9512; finite field: -1.9512 F*^-2
  eta2: -2.720e-03 um^2/V^2
  ratio to -3e-3 um^2/V^2: 0.907
strain results use the 0.2 nm central cell
hydrogenic k_m, k_eps: 3.0000, -3.0000
donor k_m, k_eps, k_U: 4.253, -2.391, 1.862
chosen dln(m, eps, U)/ds: 1.0 -1.0 1.0
chosen Bloch-factor slope b: 0.0
dilation coefficient K: 8.506
dA/A at dilation 1e-05: 8.506e-05
valley constant Xi: 9.0 eV; A1-E gap: 12.0 meV
traceless axial strain: 1e-05 (others minus half)
repopulation dA/A, formula: -2.8125e-05
repopulation dA/A, matrix, +strain: -2.7913e-05
repopulation dA/A, matrix, -strain: -2.8335e-05
band-edge constant a_d: 2.0 eV
dilation gradient: 0.010 per um
equivalent strain field F_s: 0.0200 V/um
field-linear coefficient 2 eta2 F_s: -1.097e-04 um/V
applied field: 0.10 V/um
linear part of dA/A: -1.097e-05
quadratic part of dA/A: -2.742e-05
field where both are equal: 0.0400 V/um
OK
```
